# Impact-Damage Lifetime of a Dielectric Carrying Poole-Frenkel Current: a numerical check

```python
"""Impact-damage lifetime of a dielectric carrying Poole-Frenkel current.
Result under test, for q V > E_th and V = F d:
 t = Nc lam exp(phi/kT) exp(-gamma sqrt(F) + alpha/F)
     / [p mu N0 F (1 - E_th/(q V))]
F field, d thickness, lam energy-loss path, E_th damage threshold,
phi trap depth, mu effective mobility, N0 carrier prefactor,
Nc critical defect density, p damage chance above threshold,
gamma = beta/kT, alpha = E_th/(q lam).
Units: F in MV/cm, lengths in nm, energies in eV, densities in cm^-3.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

q = sc.e
k_ev = sc.k / sc.e
temperature = 423.0
use_temperature = 378.0
gap = 40.0
path = 1.5
threshold = 3.0
depth = 1.6
eps_optical = 2.1
eps_static = 2.5
mobility = 1e-3
band_states = 2e19
degeneracy = 2.0
donors = 2e18
acceptors = 1e18
critical_density = 1e19
damage_chance = 0.1
stress, use = 2.0, 1.0
tunnel_mass = 0.5
phonon_loss = 0.15
coulomb = q / (4 * np.pi * sc.epsilon_0 * eps_optical) * 1e9  # eV nm
beta = 2 * np.sqrt(0.1 * coulomb)      # eV (cm/MV)^(1/2)
gamma = beta / (k_ev * temperature)    # (cm/MV)^(1/2)
alpha = 10 * threshold / path          # MV/cm
prefactor_density = (band_states / degeneracy
                     * (donors - acceptors) / acceptors)


def numerical_lowering(field):
    """Barrier lowering found by searching for the potential maximum."""
    force = 0.1 * field
    result = minimize_scalar(lambda x: coulomb / x + force * x,
                             bounds=(0.05, 30), method="bounded",
                             options={"xatol": 1e-9})
    return result.fun


def balanced_density(field, temp=temperature, compensation=acceptors):
    """Free density from charge neutrality and trap occupation."""
    log_k = (np.log(band_states / degeneracy)
             - (depth - numerical_lowering(field)) / (k_ev * temp))
    available = donors - compensation

    def imbalance(log_n):
        n = np.exp(log_n)
        return (log_n + np.log(n + compensation)
                - np.log(available - n) - log_k)
    return np.exp(brentq(imbalance, -100, np.log(available) - 1e-9))


def kinetic_count(field, step=0.01):
    """Damaging collisions per crossing, by tracking collision-free age."""
    needed = int(round(10 * threshold / field / step))
    chance = -np.expm1(-step / path)
    age = np.zeros(needed + 1)
    age[0] = 1.0
    total = 0.0
    for _ in range(int(round(gap / step))):
        moved = np.empty_like(age)
        moved[0] = 0.0
        moved[1:] = age[:-1]
        moved[-1] += age[-1]
        total += chance * moved[-1]
        collided = chance * moved.sum()
        moved *= 1 - chance
        moved[0] = collided
        age = moved
    return total


def formula_count(field):
    length = 10 * threshold / field
    return max(gap - length, 0) / path * np.exp(-length / path)


def definition_lifetime(field, count, temp=temperature):
    """Lifetime in s assembled from the numerically found parts."""
    current = q * mobility * balanced_density(field, temp) * field * 1e6
    rate = damage_chance * current / q * count / (gap * 1e-7)
    return critical_density / rate


def closed_lifetime(field, temp=temperature, lam=path, width=gap):
    """Closed lifetime law in s."""
    kt = k_ev * temp
    voltage = 0.1 * field * width
    front = critical_density * lam * 1e-7 / (
        damage_chance * mobility * prefactor_density * field * 1e6
        * (1 - threshold / voltage))
    return front * np.exp(depth / kt - beta * np.sqrt(field) / kt
                          + 10 * threshold / (lam * field))


def random_flights(field, keep, loss, carriers, rng):
    """Mean damaging collisions per crossing for a chosen energy loss."""
    position = np.zeros(carriers)
    start = np.zeros(carriers)
    hits = 0
    while np.any(position < gap):
        flight = rng.exponential(path, carriers)
        position += flight
        energy = start + 0.1 * field * flight
        hits += np.count_nonzero((position < gap) & (energy >= threshold))
        start = np.maximum(keep * energy - loss, 0)
    return hits / carriers


# Barrier lowering and role of compensation.
for field in (use, stress, 4.0):
    assert abs(numerical_lowering(field) / (beta * field**0.5) - 1) < 1e-7
root_span = np.sqrt(stress) - np.sqrt(use)
slopes = [np.log(balanced_density(stress, compensation=a)
                 / balanced_density(use, compensation=a)) / root_span
          for a in (acceptors, 0.0)]
assert abs(slopes[0] / gamma - 1) < 1e-5
assert abs(slopes[1] / (gamma / 2) - 1) < 1e-5

# Kinetic chain against the closed count; 1% covers its finite step.
fields = np.array([1.0, 1.2, 1.5, 2.0, 2.5])
counts = np.array([kinetic_count(f) for f in fields])
for field, count in zip(fields, counts):
    assert abs(count / formula_count(field) - 1) < 0.01
assert kinetic_count(0.6) == 0.0
rng = np.random.default_rng(7)
flight_count = random_flights(4.0, 0.0, 0.0, 200000, rng)
assert abs(flight_count / formula_count(4.0) - 1) < 0.03

# Complete lifetime and recovery of both exponents.
lifetimes = np.array([definition_lifetime(f, c)
                      for f, c in zip(fields, counts)])
closed = np.array([closed_lifetime(f) for f in fields])
worst = np.max(np.abs(lifetimes / closed - 1))
assert worst < 0.01
reduced = np.log(lifetimes * fields
                 * (1 - threshold / (0.1 * fields * gap)))
design = np.column_stack([np.ones(5), np.sqrt(fields), 1 / fields])
fit = np.linalg.lstsq(design, reduced, rcond=None)[0]
assert abs(-fit[1] / gamma - 1) < 0.005
assert abs(fit[2] / alpha - 1) < 0.005

# Activation energy, field acceleration and equal-slope field.
activation = {}
for field, count in ((use, counts[0]), (stress, counts[3])):
    warm, cool = temperature + 1, temperature - 1
    measured = np.log(definition_lifetime(field, count, cool)
                      / definition_lifetime(field, count, warm)) / (
                          1 / (k_ev * cool) - 1 / (k_ev * warm))
    activation[field] = depth - beta * np.sqrt(field)
    assert abs(measured / activation[field] - 1) < 1e-5
delta = 1e-4
acceleration = -np.log(closed_lifetime(stress + delta)
                       / closed_lifetime(stress - delta)) / (2 * delta)
share = threshold / (0.1 * stress * gap)
terms = [1 / stress, gamma / (2 * np.sqrt(stress)), alpha / stress**2,
         share / stress / (1 - share)]
assert abs(sum(terms) / acceleration - 1) < 1e-6
crossover = (2 * alpha / gamma)**(2 / 3)


def slope_difference(field):
    root_change = gamma * (np.sqrt(field + delta) - np.sqrt(field - delta))
    inverse_change = alpha * (1 / (field - delta) - 1 / (field + delta))
    return root_change - inverse_change


assert abs(brentq(slope_difference, 0.5, 8) / crossover - 1) < 1e-5

# Projections sharing the value and slope at the stress field.
t_stress, t_use = closed_lifetime(stress), closed_lifetime(use)
gains = [acceleration * (stress - use),
         2 * np.sqrt(stress) * acceleration * root_span,
         stress**2 * acceleration * (1 / use - 1 / stress)]
model_gain = np.log(t_use / t_stress)
assert gains[0] < gains[1] < model_gain < gains[2]

# A fixed retained energy fraction multiplies the tail by a constant.
keep = 0.2
energy = np.zeros(2000000)
for _ in range(10):
    energy = keep * energy + rng.exponential(1.0, energy.size)
retention = np.mean(energy > 5) / np.exp(-5)
retention_formula = 1 / np.prod(1 - keep**np.arange(1, 30))
assert abs(retention / retention_formula - 1) < 0.03
soft_count = random_flights(stress, 1.0, phonon_loss, 20000, rng)
assert soft_count > 100 * formula_count(stress)

# Tunnelling below the Coulomb barrier top, in the WKB approximation.
# Transmission at and above the top is taken as complete.
wave = 2 * np.sqrt(2 * tunnel_mass * sc.m_e * q) / sc.hbar * 1e-9
angles = (np.arange(400) + 0.5) * np.pi / 400


def barrier_action(below_top, field):
    force = 0.1 * field
    level = beta * np.sqrt(field) + below_top
    radius = np.sqrt(level**2 - 4 * coulomb * force) / (2 * force)
    x = level / (2 * force) - radius * np.cos(angles)
    return wave * np.mean(radius**2 * np.sin(angles)**2
                          * np.sqrt(force / x)) * np.pi


def tunnel_factor(field):
    kt = k_ev * temperature
    top = depth - beta * np.sqrt(field)
    integral = quad(lambda z: np.exp(z / kt - barrier_action(z, field)),
                    0, top, limit=200)[0]
    return 1 + integral / kt


peak = np.sqrt(coulomb / (0.1 * stress))
quantum = np.sqrt(8 / wave**2 * 2 * coulomb / peak**3)
small = 0.002
assert abs(barrier_action(small, stress)
           / (2 * np.pi * small / quantum) - 1) < 0.02


def angular_factor(field):
    b = gamma * np.sqrt(field)
    forward = quad(lambda u: np.exp(b * (np.sqrt(u) - 1)), 0, 1)[0]
    return 0.5 * forward + 0.5 * np.exp(-b)


def thermal_factor(field):
    kt, gain = k_ev * temperature, 0.1 * field * path
    below = quad(lambda w: np.exp(-w / kt + w / gain) / kt,
                 0, threshold)[0]
    return below + np.exp(-threshold / kt + threshold / gain)


def flight_velocity(field):
    """Mean speed in m/s for flights that all start from rest."""
    accel = q * field * 1e8 / (tunnel_mass * sc.m_e)
    mean_time = quad(lambda s: np.exp(-s) * np.sqrt(
        2 * s * path * 1e-9 / accel), 0, np.inf)[0]
    return path * 1e-9 / mean_time


drift_factor = (stress / use) / (flight_velocity(stress)
                                 / flight_velocity(use))
charge_field = (q * 0.01 * critical_density * 1e6 * gap * 1e-9 / 2
                / (sc.epsilon_0 * eps_static)) / 1e8
narrow = 0.9 * gap
year = sc.Julian_year

print(f"Temperature: {temperature:.0f} K; gap: {gap:.0f} nm")
print(f"Energy-loss path: {path:.1f} nm; threshold: {threshold:.1f} eV")
print(f"Trap depth: {depth:.1f} eV; mobility: {mobility:.0e} cm2/Vs")
print(f"Relative permittivity: optical {eps_optical}, static {eps_static}")
print(f"Band states: {band_states:.0e} cm^-3; degeneracy {degeneracy:.0f}")
print(f"Donors, acceptors: {donors:.0e}, {acceptors:.0e} cm^-3")
print(f"Carrier prefactor N0: {prefactor_density:.1e} cm^-3")
print(f"Critical defects: {critical_density:.0e} cm^-3")
print(f"Damage chance above threshold: {damage_chance:.1f}")
print(f"kT: {k_ev * temperature:.5f} eV")
print(f"beta: {beta:.4f} eV (cm/MV)^0.5")
print(f"gamma: {gamma:.3f} (cm/MV)^0.5; alpha: {alpha:.2f} MV/cm")
print(f"Recovered gamma, alpha: {-fit[1]:.3f}, {fit[2]:.3f} (same units)")
print(f"Slope without compensation: {slopes[1]:.3f} (cm/MV)^0.5")
for field in (stress, use):
    density = balanced_density(field)
    current = q * mobility * density * field * 1e6
    print(f"At {field:.1f} MV/cm: voltage {0.1 * field * gap:.1f} V")
    print(f"  barrier lowering {beta * np.sqrt(field):.3f} eV")
    print(f"  activation energy {activation[field]:.3f} eV")
    print(f"  free density {density:.3e} cm^-3; J {current:.3e} A/cm2")
    print(f"  threshold path {10 * threshold / field:.1f} nm")
    print(f"  path survival chance {np.exp(-alpha / field):.3e}")
    print(f"  damaging collisions/crossing {formula_count(field):.3e}")
    print(f"  tunnelling current factor {tunnel_factor(field):.2f}")
    print(f"  3D/1D emission factor {angular_factor(field):.4f}")
    print(f"  thermal-start local damage-rate factor {thermal_factor(field):.3f}")
print(f"Stress lifetime: {t_stress:.3e} s = {t_stress / 3600:.1f} h")
print(f"Use-field lifetime: {t_use:.3e} s = {t_use / year:.3e} years")
print(f"Largest lifetime test difference: {100 * worst:.2f} %")
print(f"Log lifetime gain, stress to use: {model_gain:.3f}")
print(f"Stress field acceleration: {acceleration:.3f} cm/MV")
print("  1/F, root, inverse, gap terms: "
      + ", ".join(f"{v:.3f}" for v in terms) + " cm/MV")
print(f"Equal-slope field: {crossover:.3f} MV/cm")
for name, gain in zip(("Linear", "Square-root", "Inverse"), gains):
    print(f"{name}-field projection: {t_stress*np.exp(gain)/year:.3e} years")
print(f"Cutoff: {threshold:.1f} V, {10 * threshold / gap:.2f} MV/cm")
print(f"Zero trap barrier at: {(depth / beta)**2:.2f} MV/cm")
print(f"Tunnel mass: {tunnel_mass} m_e; factor at 4 MV/cm: "
      f"{tunnel_factor(4.0):.1f}")
print(f"Non-ohmic drift: use/stress lifetime ratio / {drift_factor:.3f}")
print(f"Retained fraction {keep}: tail factor {retention_formula:.3f}"
      f" (simulation {retention:.3f})")
print(f"Loss {phonon_loss} eV/collision: {soft_count:.2f} hits/crossing"
      " at stress")
print(f"1% charged defects (even spread, frozen traps): edge field shift {charge_field:.3f} MV/cm")
print("  stress lifetime if the whole gap had this shift: divided by "
      f"{t_stress / closed_lifetime(stress + charge_field):.2f}")
print("10% narrower gap, same stress voltage: lifetime / "
      f"{t_stress / closed_lifetime(stress / 0.9, width=narrow):.2f}")
print("10% longer loss path: use-field lifetime / "
      f"{t_use / closed_lifetime(use, lam=1.1 * path):.2f}")
print(f"Use field at {use_temperature:.0f} K: lifetime x "
      f"{closed_lifetime(use, temp=use_temperature) / t_use:.2f}")
print("all tests passed")
```

Running it gives:

```
Temperature: 423 K; gap: 40 nm
Energy-loss path: 1.5 nm; threshold: 3.0 eV
Trap depth: 1.6 eV; mobility: 1e-03 cm2/Vs
Relative permittivity: optical 2.1, static 2.5
Band states: 2e+19 cm^-3; degeneracy 2
Donors, acceptors: 2e+18, 1e+18 cm^-3
Carrier prefactor N0: 1.0e+19 cm^-3
Critical defects: 1e+19 cm^-3
Damage chance above threshold: 0.1
kT: 0.03645 eV
beta: 0.5237 eV (cm/MV)^0.5
gamma: 14.368 (cm/MV)^0.5; alpha: 20.00 MV/cm
Recovered gamma, alpha: 14.369, 19.998 (same units)
Slope without compensation: 7.184 (cm/MV)^0.5
At 2.0 MV/cm: voltage 8.0 V
  barrier lowering 0.741 eV
  activation energy 0.859 eV
  free density 5.772e+08 cm^-3; J 1.850e-07 A/cm2
  threshold path 15.0 nm
  path survival chance 4.540e-05
  damaging collisions/crossing 7.567e-04
  tunnelling current factor 4.10
  3D/1D emission factor 0.0468
  thermal-start local damage-rate factor 1.138
At 1.0 MV/cm: voltage 4.0 V
  barrier lowering 0.524 eV
  activation energy 1.076 eV
  free density 1.502e+06 cm^-3; J 2.407e-10 A/cm2
  threshold path 30.0 nm
  path survival chance 2.061e-09
  damaging collisions/crossing 1.374e-08
  tunnelling current factor 1.86
  3D/1D emission factor 0.0648
  thermal-start local damage-rate factor 1.321
Stress lifetime: 4.579e+05 s = 127.2 h
Use-field lifetime: 1.938e+13 s = 6.140e+05 years
Largest lifetime test difference: 0.43 %
Log lifetime gain, stress to use: 17.561
Stress field acceleration: 10.880 cm/MV
  1/F, root, inverse, gap terms: 0.500, 5.080, 5.000, 0.300 cm/MV
Equal-slope field: 1.979 MV/cm
Linear-field projection: 7.703e+02 years
Square-root-field projection: 4.981e+03 years
Inverse-field projection: 4.089e+07 years
Cutoff: 3.0 V, 0.75 MV/cm
Zero trap barrier at: 9.33 MV/cm
Tunnel mass: 0.5 m_e; factor at 4 MV/cm: 93.0
Non-ohmic drift: use/stress lifetime ratio / 1.414
Retained fraction 0.2: tail factor 1.315 (simulation 1.318)
Loss 0.15 eV/collision: 6.89 hits/crossing at stress
1% charged defects (even spread, frozen traps): edge field shift 0.145 MV/cm
  stress lifetime if the whole gap had this shift: divided by 4.51
10% narrower gap, same stress voltage: lifetime / 9.07
10% longer loss path: use-field lifetime / 5.60
Use field at 378 K: lifetime x 33.62
all tests passed
```
